# Convergence of the Bonča–Trugman variational method for the Holstein polaron: test program

```python
# Holstein polaron, infinite chain, Bonca-Trugman variational space at fixed momentum k.
# H(k) = w*n - t(e^{-ik}S + e^{ik}S^T) - g(b0+b0^+) on phonon configurations relative to
# the electron (S shifts phonons by -1, w = hbar*omega, k and kappa in 1/a, energies in t).
# d = generation of a configuration, V_N = span{d<=N}, E_N = lowest level in V_N.
# Under test: d = n+L+R+min(L,R); shell counts; E_N decreases; two-sided error bounds by
# shell weights; Combes-Thomas bound; D_N = E_N-E_{N+1} ~ exp(-2 kappa N) with
# E(i kappa) + w = E(k).
import numpy as np, sympy as sy
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh, eigs
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy import constants as C

T, W, G, NMAX = 1.0, 3.0, 1.0, 13
t_meV, a_ang = 50.0, 5.0
print(f"model: t={t_meV} meV, hw={W} t, g={G} t, a={a_ang} Angstrom, g^2/(2t hw)={G*G/(2*T*W):.4f}")

# breadth-first construction
def shift(s, m): return tuple(p + m for p in s)
def add0(s): return tuple(sorted(s + (0,)))
states, gen, index, front, dim = [()], [0], {(): 0}, [()], [1]
for N in range(1, NMAX + 1):
    new = []
    for s in front:
        nb = [shift(s, -1), shift(s, 1), add0(s)]
        if 0 in s:
            i0 = s.index(0); nb.append(s[:i0] + s[i0 + 1:])
        for u in nb:
            if u not in index:
                index[u] = len(states); states.append(u); gen.append(N); new.append(u)
    front = new; dim.append(len(states))
gen = np.array(gen); nph = np.array([len(s) for s in states], float); ntot = dim[-1]
for s, d in zip(states, gen):
    L = max(0, -s[0]) if s else 0
    R = max(0, s[-1]) if s else 0
    assert d == len(s) + L + R + min(L, R)
x = sy.symbols('x')
gf = (1 + 2*x**2/(1-2*x) + x**5/(((1-x)**2 - x**3)*(1-2*x)))/(1-x)
num, den = [sy.Poly(p, x).all_coeffs()[::-1] for p in sy.fraction(sy.cancel(sy.together(gf)))]
coef = []
for m in range(NMAX + 1):
    c = num[m] if m < len(num) else 0
    c -= sum(den[j]*coef[m-j] for j in range(1, min(m, len(den)-1) + 1))
    coef.append(c/den[0])
shell = np.bincount(gen)
assert [int(c) for c in coef] == [int(v) for v in shell]
print("shell sizes d=0..13:", [int(v) for v in shell])
print("dim V_N  N=0..13:", dim)
print("limit shell/2^d =", sy.cancel((1-2*x)*gf).subs(x, sy.Rational(1, 2)),
      f"; at d=13: {shell[13]/2**13:.4f}; shell13/shell12 = {shell[13]/shell[12]:.4f}")

def assemble(fmap, fval):
    r, c, v = [], [], []
    for i, s in enumerate(states):
        j = index.get(fmap(s))
        if j is not None:
            r.append(j); c.append(i); v.append(fval(s))
    return sp.csr_matrix((v, (r, c)), shape=(ntot, ntot))
S = assemble(lambda s: shift(s, -1), lambda s: 1.0)
Bd = assemble(add0, lambda s: np.sqrt(s.count(0) + 1.0))
P = assemble(lambda s: tuple(-p for p in reversed(s)), lambda s: 1.0)
St = S.T.tocsr(); X = (Bd + Bd.T).tocsr(); Ev = (S + St).tocsr(); Od = ((S - St) @ P).tocsr()

def ham_c(N, k, t=T, w=W, g=G):
    n = dim[N]
    return (sp.diags(w*nph[:n]) - g*X[:n, :n]
            - t*(np.exp(-1j*k)*S[:n, :n] + np.exp(1j*k)*St[:n, :n])).tocsr()
def ham(N, k, t=T, w=W, g=G):
    n = dim[N]
    return (sp.diags(w*nph[:n]) - g*X[:n, :n]
            - t*np.cos(k)*Ev[:n, :n] - t*np.sin(k)*Od[:n, :n]).tocsr()
def lowest(H, v0=None):
    if H.shape[0] < 300:
        e, v = np.linalg.eigh(H.toarray()); return e[0], v[:, 0]
    if v0 is None: v0 = np.random.default_rng(1).normal(size=H.shape[0])
    e, v = eigsh(H, k=1, which='SA', v0=v0, tol=0, ncv=30)
    return e[0], v[:, 0]
def E_imag(kap, N=8):
    H = sp.csc_matrix(ham_c(N, 1j*kap).real)
    sig = -2*T*np.cosh(kap) - G*G/W - 0.1   # below the numerical range
    return eigs(H, k=1, sigma=sig, v0=np.ones(dim[N]), return_eigenvectors=False)[0].real

# real-space ring holding all translates of V_4
Nr, M = 4, 9
ring = {}
for xe in range(M):
    for s in states[:dim[Nr]]:
        occ = [0]*M
        for p in s: occ[(xe + p) % M] += 1
        ring[(xe, tuple(occ))] = len(ring)
Hr = np.zeros((len(ring), len(ring)))
for (xe, occ), i in ring.items():
    Hr[i, i] = W*sum(occ)
    for xn in ((xe + 1) % M, (xe - 1) % M):
        j = ring.get((xn, occ))
        if j is not None: Hr[j, i] += -T
    up = list(occ); up[xe] += 1
    j = ring.get((xe, tuple(up)))
    if j is not None:
        Hr[j, i] += -G*np.sqrt(up[xe]); Hr[i, j] += -G*np.sqrt(up[xe])
er = np.linalg.eigvalsh(Hr)
dev = 0.0
for build in (ham, ham_c):
    Hs = [build(Nr, 2*np.pi*m/M).toarray() for m in range(M)]
    assert all(np.allclose(h, h.conj().T) for h in Hs)
    dev = max(dev, abs(np.sort(np.concatenate([np.linalg.eigvalsh(h) for h in Hs])) - er).max())
assert dev < 1e-11
print(f"ring ({M} sites, dim {len(ring)}) vs union of H_4(k) spectra: max dev {dev:.1e} t")

def moments(N, k):
    H = ham_c(N, k); v = np.zeros(dim[N], complex); v[0] = 1; out = []
    for m in range(8):
        v = H @ v; out.append(v[0].real)
    return np.array(out)
m3, m9 = moments(3, 1.0), moments(9, 1.0)
assert np.allclose(m3[:7], m9[:7], rtol=1e-12) and m9[7] - m3[7] > 1.0
print(f"moments k=1: order 7 V3 {m3[6]:.4f}, V9 {m9[6]:.4f} t^7; order 8 V3 {m3[7]:.3f}, V9 {m9[7]:.3f} t^8")

e_at = lowest(ham(7, 0.0, t=0.0))[0]
assert abs(e_at + G*G/W) < 1e-9
gs, ks = 0.05, 1.0
e2 = -gs**2*quad(lambda q: 1/(W - 2*T*np.cos(ks - q) + 2*T*np.cos(ks)), -np.pi, np.pi)[0]/(2*np.pi)
de = lowest(ham(7, ks, g=gs))[0] + 2*T*np.cos(ks)
assert abs(de/e2 - 1) < 2e-3     # fourth order is relatively O(g^2)
print(f"t=0, N=7: E={e_at:.10f} (unit g); g=0.05t,k=1: shift {de:.6e} t, 2nd order {e2:.6e} t")

# solvable restriction n<=1
def one_ph_matrix(N, k):
    sel = np.where(nph[:dim[N]] <= 1)[0]
    return np.linalg.eigvalsh(ham_c(N, k)[sel][:, sel].toarray())[0]
def one_ph_root(N, k):
    def f(E):
        kp = np.arccosh((W - E)/(2*T))
        return E + 2*T*np.cos(k) + G*G*(np.tanh(N*kp) if N else 1.0)/(2*T*np.sinh(kp))
    return brentq(f, -10, W - 2*T - 1e-9, xtol=1e-15, rtol=1e-15)
for N, k in ((6, np.pi), (5, 0.0), (7, 1.0)):
    assert abs(one_ph_matrix(N, k) - one_ph_root(N, k)) < 1e-12
E1 = one_ph_root(None, 0.0); k1 = np.arccosh((W - E1)/(2*T))
Z1 = 1/(1 + G*G*np.cosh(k1)/(4*T*T*np.sinh(k1)**3))
err1, pred1 = one_ph_matrix(5, 0.0) - E1, Z1*G*G*np.exp(-10*k1)/(T*np.sinh(k1))
assert abs(err1/pred1 - 1) < 1e-5
print(f"n<=1, k=0: E={E1:.8f} t, kappa={k1:.6f}, Z={Z1:.6f}, err N=5 {err1:.5e} t, formula {pred1:.5e} t")

# band for all generations
kv = [0.0, np.pi/4, np.pi/2, 3*np.pi/4, np.pi]
names = ["0", "pi/4", "pi/2", "3pi/4", "pi"]
def ediff(H, vN, vM):
    n = len(vN)
    return -(vM[n:] @ (H[n:len(vM), :n] @ vN))/(vM[:n] @ vN)
E, V, D, Hk = [], [], [], []
for k in kv:
    H = ham(NMAX, k); es, vs = [], []
    for N in range(NMAX + 1):
        v0 = None if N == 0 else np.concatenate([vs[-1], np.zeros(dim[N] - dim[N-1])])
        e, v = lowest(H[:dim[N], :dim[N]], v0); es.append(e); vs.append(v)
    ds = np.array([ediff(H, vs[N], vs[N+1]) for N in range(NMAX)])
    assert (ds > 0).all()
    assert abs(ds + np.diff(es)).max() < 1e-12
    E.append(es); V.append(vs); D.append(ds); Hk.append(H)
print("D_N = E_N - E_{N+1} in t;  N, then k = " + ", ".join(names))
for N in range(NMAX):
    print(f"{N:2d} " + " ".join(f"{d[N]:.3e}" for d in D))

thr = E[0][-1] + W
print(f"threshold E(0)+hw = {thr:.8f} t = {thr*t_meV:.4f} meV")
print("k, E_13/t, E_extrap/t, Z, gamma(D11/D12), kappa, kappa_undressed, 2kappa/ln2")
Einf = []
for i, k in enumerate(kv):
    gam = 0.5*np.log(D[i][-2]/D[i][-1])
    ex = E[i][-1] - D[i][-1]/(np.exp(2*gam) - 1); Einf.append(ex)
    assert E[i][-1] < thr
    kap = brentq(lambda y: E_imag(y) + W - ex, 0.0, 2.5, xtol=1e-9)
    naive = np.arccosh((W - ex)/(2*T))
    assert abs(gam - kap) < 0.02   # pre-asymptotic two-sided clouds, relative size ~1e-2
    if names[i] in ("pi/2", "pi"):
        assert abs(gam - naive) > 0.03 and abs(gam - naive) > 2*abs(gam - kap)
    print(f"{names[i]:6s}{E[i][-1]:.10f} {ex:.10f} {V[i][-1][0]**2:.5f} {gam:.4f} {kap:.4f} {naive:.4f} {2*kap/np.log(2):.3f}")
print("band in meV: " + ", ".join(f"{e*t_meV:.4f}" for e in Einf))
print(f"bandwidth = {Einf[-1]-Einf[0]:.7f} t = {(Einf[-1]-Einf[0])*t_meV:.4f} meV")
h = 0.05; e0 = lowest(ham(8, 0.0))[0]
c_re, c_im = (lowest(ham(8, h))[0] - e0)/h**2, (e0 - E_imag(h))/h**2
assert abs(c_re - c_im) < 2e-3   # the two differ at O(h^2)
m0 = C.hbar**2/(2*t_meV*1e-3*C.e*(a_ang*1e-10)**2)/C.m_e
mr = 2*T/(c_re + c_im)
print(f"curvature real k {c_re:.5f} t, imaginary k {c_im:.5f} t; m*/m0={mr:.5f}, m0={m0:.4f} m_e, m*={mr*m0:.4f} m_e")

# two-sided bounds with V_11 as the full space; second level and gap bound
Mref = 11; low2 = -2*T + W - 2*G
print(f"proved bound: second level >= {low2:.3f} t")
for i in (0, 2, 4):
    H = Hk[i][:dim[Mref], :dim[Mref]]
    ee = np.sort(eigsh(H, k=2, which='SA', tol=1e-10, ncv=50, return_eigenvectors=False,
                       v0=np.random.default_rng(2).normal(size=dim[Mref])))
    assert abs(ee[0] - E[i][Mref]) < 1e-8 and ee[1] >= low2 and abs(ee[1] - thr) < 0.2
    gap = ee[1] - ee[0]; psi = V[i][Mref]
    wd = np.bincount(gen[:dim[Mref]], weights=psi**2)
    for N in range(Mref - 1):
        tail = wd[N+1:].sum(); err = ediff(H, V[i][N], psi)
        lo = gap*tail; hi = (2*T + G*np.sqrt(N + 1))*np.sqrt(wd[N]*wd[N+1])/(1 - tail)
        assert lo <= err <= hi
        if N == 6: row = (lo, err, hi)
    print(f"k={names[i]}: second level(V11) {ee[1]:.5f} t, gap {gap:.5f} t; N=6: {row[0]:.2e} <= {row[1]:.2e} <= {row[2]:.2e} t")

# Combes-Thomas constants at k=0 with the proved gap
def ct(En):
    gap = low2 - En; A = 1 + (2/W)*(En + 2*T + 2*G*G/W)
    return gap, A, (2/gap)*(2*T + 2*G*np.sqrt(A + 2*gap/W))
n6 = dim[6]; H6 = ham_c(6, 0.0).toarray(); d6 = gen[:n6]
assert np.linalg.eigvalsh(H6 - np.diag(W*nph[:n6]/2))[0] >= -2*T - 2*G*G/W
gap6, _, c6 = ct(E[0][6]); al6 = np.log(1 + 0.5/c6)
Wm = H6*(np.exp(al6*(d6[:, None] - d6[None, :])) - 1)
qn = max(np.linalg.norm(Wm @ np.linalg.inv(H6 - (E[0][6] + 0.5*gap6*np.exp(1j*p))*np.eye(n6)), 2)
         for p in np.linspace(0, np.pi, 7))
assert qn <= 0.5
gapc, Ac, cc = ct(E[0][-1]); al = np.log(1 + 0.5/cc); psi = V[0][-1]
wn = np.linalg.norm(np.exp(al*gen)*psi)
assert wn <= 2/abs(psi[0])
print(f"Combes-Thomas k=0: Delta={gapc:.5f} t, A={Ac:.5f}, alpha(q=1/2)={al:.5f}, alpha(q=1)={np.log(1+1/cc):.5f}")
print(f"  norm W R in V6 = {qn:.4f} (bound 0.5); norm e^(alpha d) psi = {wn:.5f} (bound {2/abs(psi[0]):.5f})")
print("success")
```

Printed output:

```
model: t=50.0 meV, hw=3.0 t, g=1.0 t, a=5.0 Angstrom, g^2/(2t hw)=0.1667
shell sizes d=0..13: [1, 1, 3, 7, 15, 32, 68, 143, 298, 617, 1271, 2607, 5328, 10856]
dim V_N  N=0..13: [1, 2, 5, 12, 27, 59, 127, 270, 568, 1185, 2456, 5063, 10391, 21247]
limit shell/2^d = 3/2 ; at d=13: 1.3252; shell13/shell12 = 2.0375
ring (9 sites, dim 243) vs union of H_4(k) spectra: max dev 2.8e-14 t
moments k=1: order 7 V3 2219.3203, V9 2219.3203 t^7; order 8 V3 16664.330, V9 16718.330 t^8
t=0, N=7: E=-0.3333333333 (unit g); g=0.05t,k=1: shift -7.028625e-04 t, 2nd order -7.028649e-04 t
n<=1, k=0: E=-2.20795979 t, kappa=1.611095, Z=0.955257, err N=5 4.00160e-08 t, formula 4.00160e-08 t
D_N = E_N - E_{N+1} in t;  N, then k = 0, pi/4, pi/2, 3pi/4, pi
 0 1.926e-01 2.160e-01 3.028e-01 4.833e-01 6.180e-01
 1 2.523e-02 3.553e-02 9.732e-02 3.419e-01 5.489e-01
 2 1.909e-03 3.319e-03 1.709e-02 1.046e-01 1.650e-01
 3 9.924e-05 2.107e-04 2.074e-03 2.568e-02 4.519e-02
 4 4.824e-06 1.203e-05 2.337e-04 7.553e-03 1.696e-02
 5 2.071e-07 6.575e-07 2.921e-05 2.301e-03 6.098e-03
 6 8.421e-09 3.549e-08 3.535e-06 7.020e-04 2.395e-03
 7 3.596e-10 1.917e-09 4.339e-07 2.169e-04 9.806e-04
 8 1.503e-11 1.067e-10 5.113e-08 6.805e-05 4.008e-04
 9 6.260e-13 5.858e-12 6.047e-09 2.120e-05 1.660e-04
10 2.660e-14 3.211e-13 7.162e-10 6.618e-06 6.911e-05
11 1.115e-15 1.750e-14 8.521e-11 2.064e-06 2.878e-05
12 4.668e-17 9.490e-16 1.010e-11 6.441e-07 1.200e-05
threshold E(0)+hw = 0.78017606 t = 39.0088 meV
k, E_13/t, E_extrap/t, Z, gamma(D11/D12), kappa, kappa_undressed, 2kappa/ln2
0     -2.2198239361 -2.2198239361 0.94841 1.5868 1.5865 1.6136 4.578
pi/4  -1.6692551568 -1.6692551568 0.92982 1.4573 1.4581 1.4916 4.207
pi/2  -0.4195343526 -0.4195343526 0.80877 1.0661 1.0664 1.1303 3.077
3pi/4 0.4478970852 0.4478967930 0.34749 0.5824 0.5824 0.7269 1.680
pi    0.5957851332 0.5957765488 0.16716 0.4373 0.4369 0.6255 1.261
band in meV: -110.9912, -83.4628, -20.9767, 22.3948, 29.7888
bandwidth = 2.8156005 t = 140.7800 meV
curvature real k 0.94821 t, imaginary k 0.94867 t; m*/m0=1.05436, m0=3.0480 m_e, m*=3.2137 m_e
proved bound: second level >= -1.000 t
k=0: second level(V11) 0.80051 t, gap 3.02034 t; N=6: 3.77e-09 <= 8.80e-09 <= 2.76e-08 t
k=pi/2: second level(V11) 0.83926 t, gap 1.25879 t; N=6: 1.65e-06 <= 4.03e-06 <= 1.55e-05 t
k=pi: second level(V11) 0.86066 t, gap 0.26483 t; N=6: 1.57e-03 <= 4.01e-03 <= 2.69e-02 t
Combes-Thomas k=0: Delta=1.21982 t, A=1.29790, alpha(q=1/2)=0.06031, alpha(q=1)=0.11718
  norm W R in V6 = 0.1007 (bound 0.5); norm e^(alpha d) psi = 1.00375 (bound 2.05368)
success
```
